# Unwanted Holes from a Cosine Voltage Carrying One Electron per Cycle: verification in Python

```python
"""Holes emitted per period by a contact driven with V(t) = V(1 + cos wt), eV = hbar w.

Result under test (zero temperature, one spin-resolved chiral channel):
    N_h = sum_{m>=2} (m-1) J_m(1)^2 = J0^2 + (J1^2 - J0 J1 - 1)/2,  J_m = J_m(1).
Symbols: n = energy gained by an electron in units of hbar w, P_n = its probability,
z = ac amplitude divided by hbar w (z = 1 in the ideal problem; dc part fixed at 1).
Dimensionless simulations use hbar = w = velocity = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit, jv


def holes_series(z):
    m = np.arange(2, 40)
    return float(np.sum((m - 1) * jv(m, z) ** 2))


def holes_closed(z):
    j0, j1 = jv(0, z), jv(1, z)
    return float(((1 + z * z) * j0**2 + z * z * j1**2 - z * j0 * j1 - 1) / 2)


def phase(s):
    """Time integral of the drive 1 + cos(s)."""
    return s + np.sin(s)


def packet_ladder(drop_length):
    """Send a packet out of the driven contact; return probabilities of energy gains.

    The contact fills x < 0; its potential falls linearly to zero over drop_length.
    With time step = grid step, free chiral motion is a shift by one grid point.
    """
    size, points = 200.0, 4096
    dx = size / points
    x = -size / 2 + dx * np.arange(points)
    profile = np.clip(1 - x / drop_length, 0, 1)
    psi = np.exp(-((x + 40) ** 2) / (4 * 6.0**2)).astype(complex)
    for step in range(int(round(85 / dx))):
        t = step * dx
        psi *= np.exp(-0.5j * dx * profile * (1 + np.cos(t)))
        psi = np.roll(psi, 1)
        psi *= np.exp(-0.5j * dx * profile * (1 + np.cos(t + dx)))
    momentum = 2 * np.pi * np.fft.fftfreq(points, dx)
    weight = np.abs(np.fft.fft(psi)) ** 2
    weight /= weight.sum()
    rung = np.rint(momentum).astype(int)
    return {n: float(weight[rung == n].sum()) for n in range(-8, 11)}


def ladder_holes(ladder):
    return sum(-n * p for n, p in ladder.items() if n < 0)


N_h = holes_series(1.0)

# Closed form against the explicit series, for weak and strong ac drive
for z_test in (0.3, 1.0, 2.4, 5.0):
    assert abs(holes_series(z_test) - holes_closed(z_test)) < 1e-12

# Energy ladder from the time-dependent Schroedinger equation, very short drop
ladder = packet_ladder(0.1)
for n, p in ladder.items():
    assert abs(p - jv(n - 1, 1.0) ** 2) < 1e-3   # drop and grid are finite
holes_packet = ladder_holes(ladder)
assert abs(holes_packet - N_h) < 2e-4

# Fermi sea on a ring of several periods: count empty and filled levels directly
periods, samples = 8, 1024
s = 2 * np.pi * periods * np.arange(samples) / samples
amplitude = np.fft.ifft(np.exp(-1j * phase(s)))
occupied = np.arange(-320, 0)


def occupation(levels):
    shift = (levels[:, None] - occupied[None, :]) % samples
    return np.sum(np.abs(amplitude[shift]) ** 2, axis=1)


holes_sea = float(np.sum(1 - occupation(np.arange(-160, 0))) / periods)
electrons_sea = float(np.sum(occupation(np.arange(0, 160))) / periods)
assert abs(holes_sea - N_h) < 1e-10
assert abs(electrons_sea - 1 - N_h) < 1e-10

# Electrons plus holes from the double average over times
grid = 400
delay = 2 * np.pi * (np.arange(grid) + 0.5) / grid
start = 2 * np.pi * np.arange(grid) / grid
coherence = np.mean(np.cos(phase(start[None, :] + delay[:, None])
                           - phase(start)[None, :]), axis=1)
total_time = float(np.mean((1 - coherence) / (2 * np.sin(delay / 2) ** 2)))
assert abs(total_time - (1 + 2 * N_h)) < 1e-10

# Worked example: rough typical values for a GaAs edge channel at filling one
frequency = 10e9
temperature = 0.020
density = 2e15
velocity = 1e5
drop = 1e-6
g_factor = 0.44
mass_ratio = 0.067

quantum = const.h * frequency
voltage = quantum / const.e
theta = const.k * temperature / quantum
field = density * const.h / const.e
spin_split = g_factor * const.physical_constants["Bohr magneton"][0] * field
cyclotron = const.hbar * const.e * field / (mass_ratio * const.m_e)
assert 2 * quantum < spin_split < cyclotron

# Temperature: analytic hole number against integration of the occupation
gain = np.arange(-12, 15)
prob = jv(gain - 1, 1.0) ** 2
thermal_rest = theta * np.log(2)
thermal_drive = float(theta * np.sum(prob * np.logaddexp(0, -gain / theta)))
energy = np.linspace(-15, 0, 60001)
empty = sum(p * expit((energy - n) / theta) for n, p in zip(gain, prob))
de = energy[1] - energy[0]
thermal_quad = float(de * (empty.sum() - 0.5 * (empty[0] + empty[-1])))
assert abs(thermal_quad - thermal_drive) < 1e-6
empty_rest = expit(energy / theta)
rest_quad = float(de * (empty_rest.sum() - 0.5 * (empty_rest[0] + empty_rest[-1])))
assert abs(rest_quad - thermal_rest) < 1e-6
temperature_equal = N_h * quantum / (const.k * np.log(2))

# Finite drop: reduced ac strength, tested with the propagated packet
transit = drop / velocity
angle = 2 * np.pi * frequency * transit
z_drop = float(np.sin(angle / 2) / (angle / 2))
N_drop = holes_closed(z_drop)
holes_packet_drop = ladder_holes(packet_ladder(angle))
assert abs(holes_packet_drop - N_drop) < 2e-4
assert N_h - holes_packet_drop > 4e-4

print("IDEAL RESULT, per period and spin channel")
for m in range(5):
    print(f"J_{m}(1) = {jv(m, 1.0):.8f}")
for m in range(2, 5):
    print(f"series term m={m}: {(m - 1) * jv(m, 1.0)**2:.8f} holes")
print(f"series sum N_h = {N_h:.8f} holes")
print(f"closed form N_h = {holes_closed(1.0):.8f} holes")
print(f"electrons N_e = {1 + N_h:.8f}")
print(f"periods per hole = {1 / N_h:.2f}")
print("INDEPENDENT COUNTS")
print(f"Fermi sea: holes = {holes_sea:.8f}, electrons = {electrons_sea:.8f}")
print(f"double time average: electrons + holes = {total_time:.8f}")
print(f"wave packet: holes = {holes_packet:.6f}")
for n in range(-2, 4):
    print(f"packet P({n:+d}) = {ladder[n]:.6f}; Bessel = {jv(n-1, 1.0)**2:.6f}")
print("GaAs EDGE EXAMPLE, rough typical inputs")
print(f"frequency = {frequency/1e9:.1f} GHz; temperature = {temperature*1e3:.1f} mK")
print(f"density = {density/1e15:.1f}e11 cm^-2; velocity = {velocity:.1e} m/s")
print(f"drop length = {drop*1e6:.1f} um; |g| = {g_factor:.2f}; m*/m = {mass_ratio:.3f}")
print(f"dc voltage V = {voltage*1e6:.3f} uV; peak = {2*voltage*1e6:.3f} uV")
print(f"mean current = {const.e*frequency*1e9:.4f} nA")
print(f"hole rate = {N_h*frequency/1e6:.2f} million per second")
print("NEGLECTED EFFECTS")
print(f"k_B T / hf = {theta:.5f}")
print(f"thermal holes per period, no drive = {thermal_rest:.5f}")
print(f"all holes per period, driven at T = {thermal_drive:.5f}")
print(f"thermal holes equal N_h at T = {temperature_equal*1e3:.2f} mK")
print(f"transit time = {transit*1e12:.2f} ps; omega tau = {angle:.4f}")
print(f"ac strength after finite drop z = {z_drop:.5f}")
print(f"holes with finite drop: formula {N_drop:.6f}, packet {holes_packet_drop:.6f}")
print(f"relative change from finite drop = {100*(N_drop/N_h - 1):.2f} percent")
print(f"magnetic field at filling one = {field:.3f} T")
print(f"peak energy 2eV = {2*quantum/const.e*1e3:.4f} meV")
print(f"bare spin splitting = {spin_split/const.e*1e3:.4f} meV")
print(f"cyclotron energy = {cyclotron/const.e*1e3:.2f} meV")
print("checks complete")
```

Output:

```
IDEAL RESULT, per period and spin channel
J_0(1) = 0.76519769
J_1(1) = 0.44005059
J_2(1) = 0.11490348
J_3(1) = 0.01956335
J_4(1) = 0.00247664
series term m=2: 0.01320281 holes
series term m=3: 0.00076545 holes
series term m=4: 0.00001840 holes
series sum N_h = 0.01398691 holes
closed form N_h = 0.01398691 holes
electrons N_e = 1.01398691
periods per hole = 71.50
INDEPENDENT COUNTS
Fermi sea: holes = 0.01398691, electrons = 1.01398691
double time average: electrons + holes = 1.02797383
wave packet: holes = 0.013974
packet P(-2) = 0.000382; Bessel = 0.000383
packet P(-1) = 0.013191; Bessel = 0.013203
packet P(+0) = 0.193572; Bessel = 0.193645
packet P(+1) = 0.585698; Bessel = 0.585527
packet P(+2) = 0.193572; Bessel = 0.193645
packet P(+3) = 0.013191; Bessel = 0.013203
GaAs EDGE EXAMPLE, rough typical inputs
frequency = 10.0 GHz; temperature = 20.0 mK
density = 2.0e11 cm^-2; velocity = 1.0e+05 m/s
drop length = 1.0 um; |g| = 0.44; m*/m = 0.067
dc voltage V = 41.357 uV; peak = 82.713 uV
mean current = 1.6022 nA
hole rate = 139.87 million per second
NEGLECTED EFFECTS
k_B T / hf = 0.04167
thermal holes per period, no drive = 0.02889
all holes per period, driven at T = 0.01958
thermal holes equal N_h at T = 9.68 mK
transit time = 10.00 ps; omega tau = 0.6283
ac strength after finite drop z = 0.98363
holes with finite drop: formula 0.013140, packet 0.013147
relative change from finite drop = -6.05 percent
magnetic field at filling one = 8.271 T
peak energy 2eV = 0.0827 meV
bare spin splitting = 0.2107 meV
cyclotron energy = 14.29 meV
checks complete
```
